Si–H stretch blows up under the impulse method although the bond is integrated exactly

QUESTION

I have a linear model of one Si–H stretch on a silicon surface. The coordinate x is the displacement of the stretch from equilibrium, with effective mass m. The bond exerts the force −mΩ²x. The substrate phonons enter through a softer spring, −mω²(x − Q(t)), where Q(t) is a prescribed, bounded substrate displacement.

I propagate the bond force exactly and apply the substrate force as impulses, half at the start and half at the end of each outer step Δ. Then I compare two runs with the same Q(t) and the same initial velocity, but slightly different initial x. With Δ = 8 fs their difference grows exponentially. With 7 fs it stays bounded, and with 9 fs it stays bounded too. The period 2π/ω of the soft spring is more than six times the longest of these steps.

Where does the growth come from, which steps are affected, and how fast is it?

ANSWER

It is a parametric resonance between the impulses and the fast vibration. Define

θ = ΩΔ (phase advance of the bond in one outer step),
ε = (ω²Δ/2)/Ω (strength of half an impulse).

The one-step map has half the trace h = cos θ − ε sin θ. It is unstable exactly when

kπ − 2 arctan ε < θ < kπ, with k = 1, 2, 3, …

This is a window just below kπ, whose width for small ε is twice ε to first order. The first window ends at half the fast period, Δ = π/Ω. The peak growth rate is about ε per outer step. The derivation follows.

1. Premises and conventions

Ω, ω and Δ are positive constants, both forces are linear, Q(t) is the same in both runs, and arithmetic is free of rounding. One outer step consists of

(a) half an impulse: the velocity v changes by −ω²(x − Q)Δ/2, with x fixed;
(b) motion under the bond force alone for the time Δ;
(c) another half impulse, with the new x and the new Q.

Let ξ be the difference of x between the two runs, and u the difference of v divided by Ω. Both are lengths. Because Q is the same in both runs, it cancels from ξ and u.

"Unstable" means that the one-step matrix has an eigenvalue of modulus above 1, so that some initial differences grow exponentially. If a difference grows without bound, at least one of the two runs does so as well.

2. The equation of motion does not produce this growth

Subtracting the equations of motion of the two runs gives

ξ'' = −(Ω² + ω²) ξ.

Its solutions are sinusoidal and bounded. Exponential growth of ξ in the computed runs is therefore a property of the integrator.

3. The matrix of one outer step

Abbreviate c = cos θ and s = sin θ. The first half impulse leaves ξ alone and changes u:

ξ₁ = ξ
u₁ = u − εξ

since (ω²Δ/2)/Ω = ε. Under the bond force alone, ξ' = Ωu and u' = −Ωξ. The solution after the time Δ is a rotation through θ:

ξ₂ = cξ₁ + su₁ = (c − εs)ξ + su
u₂ = −sξ₁ + cu₁ = −(s + εc)ξ + cu

The second half impulse gives

ξ₃ = ξ₂
u₃ = u₂ − εξ₂ = −(s + 2εc − ε²s)ξ + (c − εs)u

With h = c − εs and g = s + 2εc − ε²s, one step is therefore

ξ → hξ + su
u → −gξ + hu

Both diagonal elements equal h, so h is half the trace. The determinant is

h² + sg = (c² − 2εcs + ε²s²) + (s² + 2εcs − ε²s²) = c² + s² = 1.

The map preserves area in the (ξ, u) plane for every Δ. The next step shows that this does not prevent instability.

4. What h decides

Consider the quadratic form J = gξ² + su². After one step it is

g(hξ + su)² + s(−gξ + hu)².

The cross terms 2ghsξu and −2ghsξu cancel. What remains is (h² + sg)(gξ² + su²), which equals J because the determinant is 1. So J is conserved, and its shape follows from sg = 1 − h².

Case |h| < 1. Then sg > 0, so g and s have the same sign. The curves of constant J are ellipses, and every difference stays bounded.

Case |h| > 1. Then g and s have opposite signs, and the curves of constant J are hyperbolas or, for J = 0, a pair of straight lines. The eigenvalues μ obey

(μ² + 1)/2 = hμ.

Write h = σ cosh λ with σ = ±1 the sign of h and λ > 0. The eigenvalues are then σ exp(λ) and σ exp(−λ). One of them has modulus above 1, so the map is unstable, and λ is the growth rate per outer step.

Case |h| = 1. Then sg = 0. Section 5 shows that the growth is linear in the number of steps.

For the comparison in the question, the initial velocities agree, so u₀ = 0. A matrix satisfies its own characteristic equation (Cayley–Hamilton theorem), hence

(ξₙ₊₁ + ξₙ₋₁)/2 = hξₙ, with ξ₁ = hξ₀.

For |h| > 1 the solution is

ξₙ = σⁿ cosh(nλ) ξ₀.

It has the right first two terms, and it satisfies the recurrence because 2 cosh λ cosh nλ = cosh((n+1)λ) + cosh((n−1)λ).

5. The unstable windows

Set φ = arctan ε, an angle between 0 and π/2. Since ε = sin φ/cos φ,

h = (cos θ cos φ − sin θ sin φ)/cos φ = cos(θ + φ)/cos φ.

Instability, |h| > 1, thus means |cos(θ + φ)| > cos φ. This holds exactly when θ + φ lies closer than φ to some multiple of π:

−φ < θ + φ − kπ < φ.

Subtracting φ throughout gives

kπ − 2φ < θ < kπ.

Since θ is positive, k starts at 1. The window lies entirely below kπ because the substrate spring is attractive, which makes ε positive.

One point needs care: ε itself depends on the step. With

κ = (ω²/Ω²)/2, so that ε = κθ,

the lower edge θₖ is the solution of

θ + 2 arctan(κθ) = kπ.

The left side increases steadily from 0 without bound, so there is one solution for each k. The instability condition says that the left side exceeds kπ while θ is below kπ, which means θₖ < θ < kπ. Since the arctangent is below π/2, θₖ lies above (k − 1)π. The windows are therefore separate, one for each k.

For fixed k and small κ, the arctangent may be replaced by its argument to first order:

θₖ = kπ − 2kπκ + terms of order κ².

To first order the width of the window is thus twice ε, with ε evaluated at kπ. In terms of the fast period T = 2π/Ω, window k ends at Δ = kT/2 and, to first order in κ, starts below that value by the fraction ω²/Ω².

At the two edges |h| = 1:

Upper edge, θ = kπ. Here s = 0 and g = 2εσ. The difference ξ merely changes by the factor σ at each step, while u gains −2εξ₀ per step apart from the sign σⁿ. This is linear growth when ξ₀ is not zero.

Lower edge, θ = θₖ. Here s is not zero, because θ is short of kπ by 2φ, which lies between 0 and π. Hence g = 0. Now u merely changes by the factor σ, and ξ grows linearly when u₀ is not zero.

6. The growth rate

Inside a window

cosh λ = |cos(θ + φ)|/cos φ ≤ 1/cos φ = √(1 + ε²).

Because cosh²λ − sinh²λ = 1, this says sinh λ ≤ ε, or

λ ≤ arsinh ε.

Equality holds where θ + φ = kπ, that is at θ = kπ − arctan ε. This point lies inside the window, half way between kπ − 2φ and kπ when φ is taken at that point. Call its phase θₚ.

The largest λ in window k is therefore at least arsinh(κθₚ). It is at most arsinh(kπκ), because θ < kπ there. For κ → 0 at fixed k, θₚ tends to kπ, and both bounds approach kπκ. This is the peak growth of about ε per outer step.

Dividing by Δ gives the growth per unit time. Since arsinh ε < ε for positive ε,

λ/Δ < ε/Δ = (ω²/Ω)/2.

This bound no longer contains Δ or k. Higher windows have a larger peak growth per step, but each of their steps also covers more time.

7. Why the impulses pump the bond

The same window follows from a picture of the phase. The half impulse that ends one step and the half impulse that starts the next act at the same x and the same Q. Together they are one full impulse, u → u − 2εξ.

Write ξ = a cos χ and u = −a sin χ, with amplitude a and phase χ. Between impulses a is constant and χ advances by θ. An impulse keeps ξ and changes tan χ = −u/ξ into

tan χ' = tan χ + 2ε.

So an impulse pushes the phase forward. Now let the step be slightly too short for a whole number of half oscillations, θ = kπ − δ with 0 < δ < π. The next impulse meets the bond at the same phase, up to a reversal of sign, if the push makes up the shortfall: χ' = χ + δ, up to a multiple of π. A reversal of sign is harmless, because the impulse is proportional to ξ and reverses with it. The condition reads

tan(χ + δ) − tan χ = 2ε.

The left side equals sin δ/(cos χ cos(χ + δ)). Multiplying out and using 2 cos χ cos(χ + δ) = cos δ + cos(2χ + δ) gives

cos(2χ + δ) = sin δ/ε − cos δ.

A real phase χ exists if the right side lies between −1 and 1. It is above −1 for 0 < δ < π, because sin δ/ε is positive and cos δ is below 1. It is at most 1 if

sin δ/(1 + cos δ) = tan(δ/2) ≤ ε, that is δ ≤ 2 arctan ε.

This is the window of section 5 with its lower edge included. Inside the window the phase can lock to the impulses, and each impulse then changes the amplitude by the same factor.

That factor follows from the unchanged ξ: a cos χ and a' cos(χ + δ) agree in magnitude, so

a'/a = |cos χ/cos(χ + δ)|.

Take the point δ = φ, where λ = arsinh ε by section 6. There sin φ/ε = cos φ, so cos(2χ + φ) = 0. The choice 2χ + φ = π/2 gives

a'/a = cos(π/4 − φ/2)/cos(π/4 + φ/2) = (1 + sin φ)/cos φ = ε + √(1 + ε²) = exp(arsinh ε).

This is the growth factor of section 6. The other choice, 2χ + φ = −π/2, gives the reciprocal factor and belongs to the decaying eigenvector. A general initial difference contains both parts, and after many steps the growing part dominates.

The exact treatment of the bond does not help: the one-step map of section 3 already contains it, and that map has the unstable windows of section 5. Nor does a long period 2π/ω remove the window: for any positive ω the width 2 arctan ε is positive.

8. Numbers for the Si–H stretch

Two parameters fix the model. For the bond I use an assumed wavenumber of 2000 cm⁻¹, with Ω equal to 2π times the speed of light times the wavenumber. For the substrate spring I assume that ω corresponds to the TO frequency of bulk silicon, for which the compiled value is 517 cm⁻¹ (Ioffe Institute, 300 K). The results below are those of this model.

The fast period is T = 16.7 fs, and κ = 0.0334. The equation for the lower edge with k = 1 gives θ₁ = 2.945. The first unstable window is therefore

7.82 fs < Δ < 8.34 fs.

The first-order form (T/2)(1 − 2κ) puts the lower edge at 7.78 fs. Growth reaches arsinh ε = 0.101 per step at Δ = 8.07 fs.

The three steps from the question give:

Δ = 7 fs: θ = 2.64, ε = 0.0881, h = -0.9180, bounded
Δ = 8 fs: θ = 3.01, ε = 0.101, h = -1.0047, unstable
Δ = 9 fs: θ = 3.39, ε = 0.113, h = -0.9412, bounded

The middle step falls into the window, and the longest one lies above it. For the middle step λ = arcosh|h| = 0.0967 per outer step, or 12.1 per picosecond. The bound (ω²/Ω)/2 is 12.6 per picosecond. After 100 steps, which is 0.800 ps, the initial difference in x has been multiplied by cosh(nλ) = 7930.

In this model every outer step below 7.82 fs keeps the difference bounded, since no window lies below the first one.